**Charge-pumping window of a silicon transistor between 300 K and 200 K**

The program tests the window \(W=E_g-d_e-d_h\), where \(d_e=kT\ln(\nu_nt)\) and \(d_h=kT\ln(\nu_pt)\) are the depths of its boundaries from the conduction and valence bands. Here \(\nu\) is the product of capture cross section, thermal speed and effective density of states, and \(t\) is the time a gate edge spends between threshold and flat band. The independent side integrates the capture and emission rate equation over a periodic gate cycle, with surface densities from the MOS charge equation. The program asserts that each simulated depth agrees with the simple formula within \(kT\), and within 2 meV with a refined formula that uses the capture-free time and Euler's constant. It also asserts that both depths shrink on cooling, that a slower falling edge moves the upper boundary while the lower stays within 1 meV, and that cooling everything except emission gives less than a quarter of the full gain. In the output the simulated window grows from 0.531 eV at 300 K to 0.771 eV at 200 K, and the current from 85 to 123 pA at fixed state density per eV. Cooling the emission rates alone gives 0.226 eV of the 0.240 eV gain. The printed sizes of neglected effects show that surface fields could shift the absolute depths by tens of meV, but change that shift by a few meV between the two temperatures.

## Numerical verification

```python
"""Charge pumping in a silicon MOSFET: why the current rises on cooling.

Result under test: pumped window W = Eg - d_e - d_h, with depths
  d_e = kT ln(nu_n t_e) below Ec,  d_h = kT ln(nu_p t_h) above Ev,
  nu = (capture cross section)(thermal speed)(effective density of states),
  t_e, t_h = time spent between threshold and flat band on each gate edge.
Refined depth: kT [ln(nu t_free) + Euler's constant], where t_free is the
time on an edge during which neither band captures.
Both depths shrink on cooling; current = q f A D W for uniform density D.
The independent road integrates the trap rate equation over a gate cycle.
Energies are in eV, lengths in cm, times in s, voltages in V.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

q = const.e
k_ev = const.k / const.e
eps_si = 11.7 * const.epsilon_0 / 100      # F/cm
eps_ox = 3.9 * const.epsilon_0 / 100       # F/cm
mass_n, mass_p = 1.1, 0.8                  # density-of-states masses / m0
sigma = 1e-15                              # cm^2, electrons and holes
acceptors = 1e17                           # cm^-3
oxide = 5e-7                               # cm
c_ox = eps_ox / oxide                      # F/cm^2
body = np.sqrt(2 * q * eps_si * acceptors) / c_ox   # V^(1/2)
v_low, v_high = -2.0, 2.0
edge, hold = 1e-6, 4e-6
frequency = 1 / (2 * edge + 2 * hold)
length, width = 1e-4, 1e-2
area = length * width
density = 1e10                             # cm^-2 eV^-1


def gap(T):
    return 1.170 - 4.73e-4 * T**2 / (T + 636)


def band_density(T, mass):
    return 2e-6 * (2 * np.pi * mass * const.m_e * const.k * T
                   / const.h**2)**1.5


def speed(T, mass):
    return 100 * np.sqrt(8 * const.k * T / (np.pi * mass * const.m_e))


def attempt(T, mass):
    return sigma * speed(T, mass) * band_density(T, mass)


def ni_squared(T):
    return (band_density(T, mass_n) * band_density(T, mass_p)
            * np.exp(-gap(T) / (k_ev * T)))


def two_phi(T):
    return k_ev * T * np.log(acceptors**2 / ni_squared(T))


def flat_band(T):
    # n+ gate with its Fermi level at the conduction-band edge
    return -(gap(T) - k_ev * T * np.log(band_density(T, mass_p) / acceptors))


def threshold(T):
    return flat_band(T) + two_phi(T) + body * np.sqrt(two_phi(T))


def emission_time(T, edge_time=edge):
    return edge_time * (threshold(T) - flat_band(T)) / (v_high - v_low)


def depth(T, mass, time):
    return k_ev * T * np.log(attempt(T, mass) * time)


def surface_potential(T, gate):
    """Invert the MOS charge equation (Boltzmann statistics)."""
    kt = k_ev * T
    psi = np.linspace(-0.6, two_phi(T) + 0.5, 30001)
    square = (kt * np.exp(-psi / kt) + psi - kt
              + np.exp(-two_phi(T) / kt) * (kt * np.exp(psi / kt) - psi - kt))
    voltage = (flat_band(T) + psi
               + np.sign(psi) * body * np.sqrt(np.maximum(square, 0)))
    assert voltage[0] < v_low and voltage[-1] > v_high
    return np.interp(gate, voltage, psi)


def capture_rates(T, gate):
    """Electron and hole capture rates of a state at the surface, 1/s."""
    psi, kt = surface_potential(T, gate), k_ev * T
    n = ni_squared(T) / acceptors * np.exp(psi / kt)
    p = acceptors * np.exp(-psi / kt)
    return sigma * speed(T, mass_n) * n, sigma * speed(T, mass_p) * p


def free_time(T, edge_time=edge, steps=20000):
    """Time on one edge without capture; time reversal serves the other."""
    part = (np.arange(steps) + 0.5) / steps
    dt = edge_time / steps
    cn, cp = capture_rates(T, v_high + (v_low - v_high) * part)
    later = (np.cumsum(cn[::-1])[::-1] - cn / 2) * dt
    earlier = (np.cumsum(cp) - cp / 2) * dt
    return np.sum(np.exp(-later - earlier)) * dt


def refined_depth(T, mass, time):
    return depth(T, mass, time) + k_ev * T * np.euler_gamma


def pump(T_surface, T_emission=None, emission=1.0, fall=edge, steps=2000):
    """Electrons pumped per state and cycle, as a function of energy."""
    T_emission = T_surface if T_emission is None else T_emission
    eg, cells = gap(T_surface), 400
    energy = (np.arange(cells) + 0.5) * eg / cells     # above Ev
    kte = k_ev * T_emission
    e_n = emission * attempt(T_emission, mass_n) * np.exp((energy - eg) / kte)
    e_p = emission * attempt(T_emission, mass_p) * np.exp(-energy / kte)
    part = (np.arange(steps) + 0.5) / steps
    down = v_high + (v_low - v_high) * part
    gate = np.concatenate(([v_high], down, [v_low], down[::-1]))
    dts = np.concatenate(([hold], np.full(steps, fall / steps),
                          [hold], np.full(steps, edge / steps)))
    capture_n, capture_p = capture_rates(T_surface, gate)
    filled = np.full(cells, 0.5)
    for cycle in range(2):                 # the second cycle is periodic
        electrons, holes = np.zeros(cells), np.zeros(cells)
        for cn, cp, dt in zip(capture_n, capture_p, dts):
            total = cn + e_p + e_n + cp
            limit = (cn + e_p) / total
            lost = -np.expm1(-total * dt)
            integral = limit * dt + (filled - limit) * lost / total
            electrons += cn * dt - (cn + e_n) * integral
            holes += (cp + e_p) * integral - e_p * dt
            filled = filled + (limit - filled) * lost
    assert np.max(np.abs(electrons - holes)) < 1e-6
    half, cell = cells // 2, eg / cells
    d_e = np.sum(1 - electrons[half:]) * cell
    d_h = np.sum(1 - electrons[:half]) * cell
    return {"E": energy, "P": electrons, "d_e": d_e, "d_h": d_h,
            "W": np.sum(electrons) * cell}


warm, cold = 300.0, 200.0
temperatures = (warm, 250.0, cold)
sim = {T: pump(T) for T in temperatures}
free = {T: free_time(T) for T in temperatures}
formula, refined = {}, {}
for T in temperatures:
    t = emission_time(T)
    de, dh = depth(T, mass_n, t), depth(T, mass_p, t)
    formula[T] = (de, dh, gap(T) - de - dh)
    refined[T] = (refined_depth(T, mass_n, free[T]),
                  refined_depth(T, mass_p, free[T]))
    assert v_low < flat_band(T) < threshold(T) < v_high
    assert attempt(T, mass_p) * t > 1e3
    # threshold and flat band fix the time only to a factor of order one
    assert abs(sim[T]["d_e"] - de) < k_ev * T
    assert abs(sim[T]["d_h"] - dh) < k_ev * T
    # the capture-free time has no such freedom
    assert abs(sim[T]["d_e"] - refined[T][0]) < 2e-3
    assert abs(sim[T]["d_h"] - refined[T][1]) < 2e-3

# Both simulated boundaries approach their band edges on cooling.
for name in ("d_e", "d_h"):
    assert sim[300.0][name] > sim[250.0][name] > sim[200.0][name]
gain_sim = sim[cold]["W"] - sim[warm]["W"]
gain_formula = formula[cold][2] - formula[warm][2]
assert abs(gain_sim / gain_formula - 1) < 0.10

# Numerical convergence in the time step.
coarse = pump(cold, steps=1000)
assert abs(coarse["W"] - sim[cold]["W"]) < 1e-3

# Smooth survival step: quadrature against the Euler-constant shift.
t_warm, t_cold = emission_time(warm), emission_time(cold)
kt = k_ev * warm
product = attempt(warm, mass_n) * t_warm
area_lost = quad(lambda x: -np.expm1(-product * np.exp(-x / kt)),
                 0, 1.5, points=[formula[warm][0]], limit=200)[0]
assert abs(area_lost - kt * (np.log(product) + np.euler_gamma)) < 1e-6

# Slope of the depth at fixed emission time.
slope_num = (depth(warm + 0.5, mass_n, t_warm)
             - depth(warm - 0.5, mass_n, t_warm))
slope = k_ev * (np.log(product) + 2)
assert abs(slope_num / slope - 1) < 1e-4

# A slower falling edge moves only the upper boundary. Capture reaches
# further into a slow edge, so the free time grows less than tenfold.
slow = pump(warm, fall=10 * edge)
shift_e = slow["d_e"] - sim[warm]["d_e"]
shift_h = slow["d_h"] - sim[warm]["d_h"]
free_slow = free_time(warm, 10 * edge)
shift_predicted = kt * np.log(free_slow / free[warm])
assert abs(shift_e - shift_predicted) < 2e-3
assert 0 < shift_e < kt * np.log(10)
assert abs(shift_h) < 1e-3

# Cause: cool only emission, or cool everything except emission.
gain_emission = pump(warm, T_emission=cold)["W"] - sim[warm]["W"]
gain_rest = pump(cold, T_emission=warm)["W"] - sim[warm]["W"]
expected = (formula[warm][0] + formula[warm][1]
            - depth(cold, mass_n, t_warm) - depth(cold, mass_p, t_warm))
assert abs(gain_emission / expected - 1) < 0.10
assert abs(gain_rest) < 0.25 * gain_sim
off = {T: pump(T, emission=0.0)["W"] for T in (warm, cold)}
for T in off:
    assert abs(off[T] / gap(T) - 1) < 0.01

# One level followed through the change of temperature.
level = 0.25
level_data = {}
for T in (warm, cold):
    rate = attempt(T, mass_n) * np.exp(-level / (k_ev * T))
    pumped = np.interp(gap(T) - level, sim[T]["E"], sim[T]["P"])
    level_data[T] = (rate, np.exp(-rate * emission_time(T)), pumped)
assert level_data[warm][2] < 0.1 and level_data[cold][2] > 0.9

# Current for constant density per eV, and for a fixed number of states.
scale = q * frequency * area * density * 1e12          # pA per eV
ratio = sim[cold]["W"] / sim[warm]["W"]
ratio_fixed = ratio * gap(warm) / gap(cold)
assert ratio > ratio_fixed > 1

# Sizes of neglected effects.
field = {T: np.sqrt(2 * q * acceptors * two_phi(T) / eps_si)
         for T in (warm, cold)}                         # V/cm at threshold
lowering = {T: np.sqrt(q * field[T] / (np.pi * eps_si)) for T in field}
normal_mass = 0.92 * const.m_e
subband = {T: (const.hbar**2 / (2 * normal_mass))**(1 / 3)
           * (9 * np.pi / 8 * q * field[T] * 100)**(2 / 3) / q for T in field}
ionized = {}
for T in (warm, cold):
    p1 = band_density(T, mass_p) / 4 * np.exp(-0.045 / (k_ev * T))
    ionized[T] = (-p1 + np.sqrt(p1**2 + 4 * p1 * acceptors)) / 2 / acceptors
psi_high = surface_potential(warm, v_high)
v_ox = v_high - flat_band(warm) - psi_high
f_ox = v_ox / oxide
n_high = ni_squared(warm) / acceptors * np.exp(psi_high / kt)
barrier, tunnel_mass = 3.1, 0.5
b_tunnel = (4 * np.sqrt(2 * tunnel_mass * const.m_e) * (barrier * q)**1.5
            / (3 * q * const.hbar)) / 100               # V/cm
a_tunnel = q**3 / (8 * np.pi * const.h * tunnel_mass * barrier * q)  # A/V^2
leak = (a_tunnel * f_ox**2 * area * np.exp(
    -b_tunnel * (1 - (1 - v_ox / barrier)**1.5) / f_ox))
assert leak * 1e12 < 1e-3 * scale * sim[warm]["W"]
mobility = 300.0
empty_time = length**2 / (np.pi**2 * mobility * kt)
mass_shift = kt * np.log(np.sqrt(mass_n / 0.26))
activation = 0.05

print(f"oxide {oxide*1e7:.1f} nm, acceptors {acceptors:.1e} cm^-3")
print(f"channel length {length*1e4:.1f} um, width {width*1e4:.0f} um")
print(f"gate {v_low:.1f} to {v_high:.1f} V, f = {frequency/1e3:.0f} kHz")
print(f"edge time {edge*1e6:.1f} us, hold time {hold*1e6:.1f} us")
print(f"D = {density:.1e} cm^-2 eV^-1, sigma = {sigma:.1e} cm^2")
print(f"masses: electron {mass_n:.2f}, hole {mass_p:.2f} m0")
for T in temperatures:
    s, w, r = sim[T], formula[T], refined[T]
    print(f"T = {T:.0f} K: kT = {k_ev*T*1e3:.2f} meV, Eg = {gap(T):.4f} eV")
    print(f"  V_FB = {flat_band(T):.3f} V, V_T = {threshold(T):.3f} V")
    print(f"  emission time {emission_time(T)*1e6:.4f} us, "
          f"capture-free time {free[T]*1e6:.4f} us")
    print(f"  nu_n = {attempt(T, mass_n):.3e}, "
          f"nu_p = {attempt(T, mass_p):.3e} 1/s")
    print(f"  formula: d_e {w[0]:.4f}, d_h {w[1]:.4f}, W {w[2]:.4f} eV")
    print(f"  refined: d_e {r[0]:.4f}, d_h {r[1]:.4f} eV")
    print(f"  cycle:   d_e {s['d_e']:.4f}, d_h {s['d_h']:.4f}, "
          f"W {s['W']:.4f} eV")
    print(f"  current: formula {scale*w[2]:.1f}, cycle {scale*s['W']:.1f} pA")
print(f"window gain 300 to 200 K: formula {gain_formula:.4f}, "
      f"cycle {gain_sim:.4f} eV")
print(f"gain, only emission cooled: {gain_emission:.4f} eV")
print(f"gain, all but emission cooled: {gain_rest:.4f} eV")
print(f"emission off: W = {off[warm]:.4f} (300 K), {off[cold]:.4f} eV (200 K)")
print(f"current ratio 200 K/300 K: {ratio:.3f} at fixed D per eV")
print(f"current ratio, fixed number of states: {ratio_fixed:.3f}")
print(f"slope of d_e at 300 K, fixed time: {slope*1e3:.3f} meV/K")
print(f"fall time x10: d_e +{shift_e*1e3:.1f}, d_h {shift_h*1e3:+.2f} meV")
print(f"  predicted d_e +{shift_predicted*1e3:.1f} meV, "
      f"kT ln10 = {kt*np.log(10)*1e3:.1f} meV")
for T in (warm, cold):
    r, survive, pumped = level_data[T]
    print(f"level Ec-{level:.2f} eV, {T:.0f} K: rate {r:.2e} 1/s, "
          f"survival {survive:.4f}, pumped {pumped:.4f}")
n_limit = np.log(attempt(cold, mass_p) * t_cold) + 2
print(f"sigma ~ T^-n: boundaries still move out if n < {n_limit:.1f}")
print(f"longer emission time at 200 K deepens d by "
      f"{k_ev*cold*np.log(t_cold/t_warm)*1e3:.2f} meV")
print(f"capture barrier {activation*1e3:.0f} meV: d at 200 K smaller by "
      f"{activation*(1-cold/warm)*1e3:.1f} meV")
print(f"speed mass 0.26 m0: d_e at 300 K deeper by {mass_shift*1e3:.1f} meV")
print(f"silicon field at threshold, 300 K: {field[warm]/1e6:.3f} MV/cm")
print(f"Poole-Frenkel (holes, bulk eps_si): {lowering[warm]*1e3:.1f} (300 K), "
      f"{lowering[cold]*1e3:.1f} meV (200 K)")
print(f"lowest subband at threshold: {subband[warm]*1e3:.1f} (300 K), "
      f"{subband[cold]*1e3:.1f} meV (200 K)")
print(f"ionized acceptors in bulk: {ionized[warm]:.3f} (300 K), "
      f"{ionized[cold]:.3f} (200 K)")
print(f"Boltzmann n/Nc at top of pulse: "
      f"{n_high/band_density(warm, mass_n):.1f}")
print(f"gate shift by trapped charge < {q*density*gap(cold)/c_ox*1e3:.2f} mV")
print(f"peak oxide field {f_ox/1e6:.2f} MV/cm, tunnel current {leak:.1e} A")
print(f"channel decay time {empty_time*1e9:.3f} ns "
      f"(mobility {mobility:.0f} cm2/Vs)")
print("every check passed")
```

It prints:

```
oxide 5.0 nm, acceptors 1.0e+17 cm^-3
channel length 1.0 um, width 100 um
gate -2.0 to 2.0 V, f = 100 kHz
edge time 1.0 us, hold time 4.0 us
D = 1.0e+10 cm^-2 eV^-1, sigma = 1.0e-15 cm^2
masses: electron 1.10, hole 0.80 m0
T = 300 K: kT = 25.85 meV, Eg = 1.1245 eV
  V_FB = -0.990 V, V_T = 0.096 V
  emission time 0.2715 us, capture-free time 0.2169 us
  nu_n = 2.970e+11, nu_p = 2.160e+11 1/s
  formula: d_e 0.2921, d_h 0.2838, W 0.5486 eV
  refined: d_e 0.3012, d_h 0.2929 eV
  cycle:   d_e 0.3011, d_h 0.2929, W 0.5305 eV
  current: formula 87.9, cycle 85.0 pA
T = 250 K: kT = 21.54 meV, Eg = 1.1366 eV
  V_FB = -1.031 V, V_T = 0.136 V
  emission time 0.2917 us, capture-free time 0.2488 us
  nu_n = 2.063e+11, nu_p = 1.500e+11 1/s
  formula: d_e 0.2371, d_h 0.2302, W 0.6693 eV
  refined: d_e 0.2461, d_h 0.2392 eV
  cycle:   d_e 0.2461, d_h 0.2392, W 0.6514 eV
  current: formula 107.2, cycle 104.4 pA
T = 200 K: kT = 17.23 meV, Eg = 1.1474 eV
  V_FB = -1.068 V, V_T = 0.174 V
  emission time 0.3106 us, capture-free time 0.2790 us
  nu_n = 1.320e+11, nu_p = 9.601e+10 1/s
  formula: d_e 0.1831, d_h 0.1776, W 0.7867 eV
  refined: d_e 0.1912, d_h 0.1857 eV
  cycle:   d_e 0.1911, d_h 0.1857, W 0.7706 eV
  current: formula 126.0, cycle 123.5 pA
window gain 300 to 200 K: formula 0.2381, cycle 0.2401 eV
gain, only emission cooled: 0.2260 eV
gain, all but emission cooled: 0.0097 eV
emission off: W = 1.1245 (300 K), 1.1474 eV (200 K)
current ratio 200 K/300 K: 1.452 at fixed D per eV
current ratio, fixed number of states: 1.424
slope of d_e at 300 K, fixed time: 1.146 meV/K
fall time x10: d_e +54.5, d_h +0.00 meV
  predicted d_e +54.5 meV, kT ln10 = 59.5 meV
level Ec-0.25 eV, 300 K: rate 1.87e+07 1/s, survival 0.0062, pumped 0.0183
level Ec-0.25 eV, 200 K: rate 6.62e+04 1/s, survival 0.9796, pumped 0.9816
sigma ~ T^-n: boundaries still move out if n < 12.3
longer emission time at 200 K deepens d by 2.32 meV
capture barrier 50 meV: d at 200 K smaller by 16.7 meV
speed mass 0.26 m0: d_e at 300 K deeper by 18.6 meV
silicon field at threshold, 300 K: 0.162 MV/cm
Poole-Frenkel (holes, bulk eps_si): 89.2 (300 K), 92.6 meV (200 K)
lowest subband at threshold: 51.3 (300 K), 53.9 meV (200 K)
ionized acceptors in bulk: 0.898 (300 K), 0.715 (200 K)
Boltzmann n/Nc at top of pulse: 7.2
gate shift by trapped charge < 2.66 mV
peak oxide field 3.90 MV/cm, tunnel current 2.8e-22 A
channel decay time 0.131 ns (mobility 300 cm2/Vs)
every check passed
```
